\section*{Edge and Hall Resistances in a Hall Bar with a Density Gradient}

\section{Which longitudinal resistance enters the calculation?}

To compute the sheet resistance, and from it the mobility, one divides a measured longitudinal resistance by the number of squares between the voltage probes. In a magnetic field the two edges of the bar may offer two different resistances. One must then decide whether to use the top edge, the bottom edge or their mean. In the example below the edges give $257.3\ \Omega$ and $230.5\ \Omega$, while the same bar at zero field gives $243.7\ \Omega$. At known density, the top edge would make the mobility 5.3\,\% too low and the bottom edge would make it 5.7\,\% too high.

The decision rests on separating two contributions. One is ordinary resistance, common to both edges. The other comes from the change of Hall resistance along the bar and enters the edges with opposite signs.

\section{The identity that fixes the difference}

A thin bar of width $W$ occupies $-W/2<y<W/2$. A current $I$ flows along $+x$, and a steady field $B$ points along $+z$. Probes sit on the top edge (t, $y=+W/2$) and the bottom edge (b, $y=-W/2$) at $x_1$ and $x_2>x_1$. Define
\begin{align}
R_t&=\frac{V_{t1}-V_{t2}}{I}, & R_b&=\frac{V_{b1}-V_{b2}}{I}, &
R_{H,k}&=\frac{V_{tk}-V_{bk}}{I}.
\end{align}
Subtract the edge resistances and regroup the four potentials:
\begin{align}
I(R_t-R_b)&=V_{t1}-V_{t2}-V_{b1}+V_{b2}\nonumber\\
&=(V_{t1}-V_{b1})-(V_{t2}-V_{b2}),\nonumber\\
R_t-R_b&=R_{H,1}-R_{H,2}. \label{identity}
\end{align}
This proves the result for any density pattern, since it uses no property of the conductor. It does require that each probe have one definite potential, the same in every reading. The same four probes and the same current must therefore serve throughout, a meter moved from one pair of probes to the next must draw no current, and no changing flux may thread the measuring loop.

If the flux does change, the sum of the readings around the loop equals the induced voltage, of magnitude $|d\Phi/dt|$. A sweep of 1 T/min through a wire loop of $1\ \mathrm{cm^2}$ induces $(1/60)\times10^{-4}\ \mathrm V=1.67\ \mu\mathrm V$. At a current of $1\ \mu\mathrm A$ this looks like $1.67\ \Omega$.

The potential $V$ is the electrochemical potential divided by $-e$, which is what a voltmeter reads. The distinction matters in a graded bar. In the example, with a single parabolic subband of mass $0.2\,m_e$, the Fermi energy counted from the subband bottom differs by 6.0 meV between the probe positions. In an ideal sheet with a fixed confinement energy, the electrostatic potential therefore differs by about 6 mV even at equilibrium. In a real heterostructure the confinement energy also changes with density, and in GaN at this density and 77 K a second subband can hold several per cent of the electrons. Both alter the step, which at the interface is then nearer 10 mV. The current-driven edge voltages are only about 0.25 mV. The electrochemical potential is uniform at equilibrium, and the built-in step drops out. The bar is taken to be at one temperature, so that there are no thermoelectric voltages.

Equation \eqref{identity} does not say that the edges differ. For that, the Hall resistance must change along the bar.

\section{The local law and its signs}

Let $n$ be the electron density per area, $\mu$ the mobility and $\mathbf E=-\nabla V$. In the Drude model with one scattering time, the steady force balance on an electron of drift velocity $\mathbf v$ is
\begin{equation}
0=-e\mathbf E-e\,\mathbf v\times\mathbf B-\frac{e}{\mu}\mathbf v .
\end{equation}
Divide by $e$, solve for $\mathbf E$, and insert $\mathbf v=-\mathbf j/(ne)$, where $\mathbf j$ is the current per unit width:
\begin{equation}
\mathbf E=\frac{\mathbf j}{ne\mu}+\frac{\mathbf j\times\mathbf B}{ne}.
\end{equation}
Since $\mathbf j\times\mathbf B=(j_yB,\,-j_xB)$,
\begin{align}
E_x&=\rho_0j_x+\rho_Hj_y, & E_y&=\rho_0j_y-\rho_Hj_x, \label{local}\\
\rho_0&=\frac1{ne\mu}, & \rho_H&=\frac{B}{ne}.
\end{align}
In this model $\rho_0$ does not depend on $B$. Integrating $-E_y$ from bottom to top gives the Hall resistance
\begin{equation}
R_H(x)=\frac1I\int_{-W/2}^{W/2}(\rho_Hj_x-\rho_0j_y)\,dy . \label{hall}
\end{equation}
When $j_y=0$ and $n$ depends on $x$ alone, $R_H=\rho_H=B/(ne)$, because $\int j_x\,dy=I$.

\section{Why the gradient crowds the current towards one edge}

Suppose that the density rises along $x$ but the current stays uniform across the bar. Then $E_x=\rho_0(x)I/W$ is the same on both edges, and so are the two voltage drops. The Hall resistance, however, falls from $x_1$ to $x_2$. The voltages around the rectangle of probes would not sum to zero. In the example the loop sum, divided by the current, would be $26.7\ \Omega$ in magnitude instead of zero. Uniform current is therefore impossible.

The correction follows from $\mathbf E=-\nabla V$, which requires $\partial_yE_x=\partial_xE_y$. With $j_y=0$ we have $E_y=-\rho_H(x)j_x$. For $B>0$ and $n$ rising with $x$, this field becomes less negative along the bar, so $\partial_xE_y>0$. Hence $E_x$ must grow towards the top edge, and the larger field there drives a larger current. The top edge then shows the larger voltage drop.

To see which material gradient is responsible, write $j_x=\partial_y\psi$ and $j_y=-\partial_x\psi$, which guarantees current conservation. For $\rho_0$ and $\rho_H$ depending on $x$ alone, equation \eqref{local} gives
\begin{align}
0&=\partial_xE_y-\partial_yE_x\nonumber\\
&=\partial_x(-\rho_0\partial_x\psi-\rho_H\partial_y\psi)
-\partial_y(\rho_0\partial_y\psi-\rho_H\partial_x\psi)\nonumber\\
&=-\partial_x(\rho_0\partial_x\psi)-\rho_H'\partial_y\psi
-\rho_H\partial_x\partial_y\psi-\rho_0\partial_y^2\psi
+\rho_H\partial_x\partial_y\psi .
\end{align}
The mixed derivatives cancel, leaving
\begin{equation}
\partial_x(\rho_0\partial_x\psi)+\rho_0\partial_y^2\psi+\rho_H'\,\partial_y\psi=0 .
\label{stream}
\end{equation}
No current crosses the edges, so $\psi=\pm I/2$ at $y=\pm W/2$. Uniform current, $\psi=Iy/W$, makes the first two terms vanish and leaves $\rho_H'I/W$. It is a solution only if $\rho_H'=0$.

Three controls isolate this cause. Each was computed for the full bar by finite elements from the same force balance, with metallic end contacts $500\ \mu\mathrm m$ beyond the probes.
\begin{itemize}
\item With the density gradient kept and $B=0$, $\rho_H$ vanishes. The computed edge difference is below $10^{-12}\ \Omega$.
\item With uniform density at 9 T and a mobility rising by 10.5\,\% between the probe pairs, $\rho_0$ varies but $\rho_H$ does not. The difference is $4\times10^{-6}\ \Omega$.
\item With the density varying by 5\,\% across the bar at 9 T, and not along it, the difference is $3\times10^{-5}\ \Omega$. Here a uniform $E_x$ drives $j_x=n(y)e\mu E_x$, so that $E_y=-Bj_x/(ne)=-\mu BE_x$ is uniform too. The Hall resistance is then the same at every $x$.
\end{itemize}

\section{Both edges in closed form}

Take constant mobility, set $x_1=0$, and let $n=n_1e^{x/L}$. Then $\rho_H'=-\rho_H/L$, and
\begin{equation}
\frac{\rho_H'}{\rho_0}=-\frac{\mu B}{L}\equiv-a
\end{equation}
is constant. Away from the current contacts we may seek $\psi$ depending on $y$ alone. Equation \eqref{stream} becomes $\psi''-a\psi'=0$, so $j_x=\psi'=Ce^{ay}$ and $j_y=0$. The total current fixes $C$:
\begin{equation}
I=C\int_{-W/2}^{W/2}e^{ay}dy=\frac{2C}{a}\sinh\frac{aW}{2}.
\end{equation}
The current densities at the edges are therefore
\begin{align}
\frac{j_x(W/2)}I&=\frac{a\,e^{aW/2}}{e^{aW/2}-e^{-aW/2}}=\frac{a}{1-e^{-aW}},\\
\frac{j_x(-W/2)}I&=\frac{a\,e^{-aW/2}}{e^{aW/2}-e^{-aW/2}}=\frac{a}{e^{aW}-1}.
\end{align}
Each edge resistance is this factor times the integral of $\rho_0$ along the edge,
\begin{equation}
\int_0^{x_2}\frac{dx}{n_1e\mu}\,e^{-x/L}
=\frac{L}{e\mu}\left(\frac1{n_1}-\frac1{n_2}\right).
\end{equation}
Because $aL/\mu=B$, the mobility cancels from the prefactor:
\begin{align}
R_t&=\frac{\Delta}{1-e^{-u}}, & R_b&=\frac{\Delta}{e^u-1}, \label{edges}\\
\Delta&=\frac Be\left(\frac1{n_1}-\frac1{n_2}\right), & u&=aW=\frac{\mu BW}{L}.
\end{align}
Multiplying numerator and denominator of $R_t$ by $e^u$ gives $R_t=\Delta e^u/(e^u-1)$. Hence
\begin{align}
R_t-R_b&=\Delta=R_{H,1}-R_{H,2}, & \frac{R_t}{R_b}&=e^u,\\
\frac{R_t+R_b}{2}&=\frac\Delta2\,\frac{e^u+1}{e^u-1}=\frac\Delta2\coth\frac u2 . \label{mean}
\end{align}
The identity, proved from potentials alone, reappears from the current distribution.

Reversing $B$ changes the signs of $\Delta$ and $u$, so $R_t(-B)=-\Delta/(1-e^u)=R_b(B)$. The edges exchange roles. For this profile, averaging one edge over both field directions is thus equivalent to averaging the two edges at one field. If the density also differed between the two sides of the centre line, the mirror symmetry behind this exchange would be lost, though identity \eqref{identity} would remain.

\section{Weighing the contributions}

For small $u$ use $\coth z=1/z+z/3+\dots$ with $z=u/2$:
\begin{equation}
\frac{R_t+R_b}{2}\simeq\frac\Delta u\left(1+\frac{u^2}{12}\right),
\qquad
\frac\Delta u=\frac{L}{We\mu}\left(\frac1{n_1}-\frac1{n_2}\right)\equiv R_0 .
\end{equation}
Here $R_0$ is the zero-field resistance. To this order,
\begin{equation}
R_{t,b}\simeq R_0+\frac{u^2}{12}R_0\pm\frac\Delta2 . \label{parts}
\end{equation}
The three terms are ordinary resistance, the extra resistance due to crowding, and the Hall contribution.

The example has $n_1=1.00\times10^{13}\ \mathrm{cm^{-2}}$ and $n_2=1.05\times10^{13}\ \mathrm{cm^{-2}}$ at probes $400\ \mu\mathrm m$ apart, with $W=100\ \mu\mathrm m$, $\mu=10^4\ \mathrm{cm^2/Vs}$ and $B=9$ T. Thus $\mu B=9$, and
\begin{align}
L&=\frac{400\ \mu\mathrm m}{\ln1.05}=8.198\ \mathrm{mm}, &
u&=\frac{9\times0.100}{8.198}=0.1098,\\
\Delta&=561.74-534.99=26.75\ \Omega, &
R_t&=\frac{26.75}{0.1040}=257.3\ \Omega,
\end{align}
where unrounded values are carried through. Dividing $R_t$ by $e^u=1.116$ gives $R_b=230.5\ \Omega$. The full-bar calculation gives the same edge resistances within $0.001\ \Omega$.

In equation \eqref{parts} the ordinary part is $R_0=243.7\ \Omega$, crowding adds $0.24\ \Omega$, and the Hall part is $\pm13.4\ \Omega$. Relative to $R_0$, one edge alone errs by about 5.5\,\%, while the mean errs by 0.1\,\%. For this bar, within the model of one scattering time, the decision is clear: use the mean for the sheet resistance, and keep the difference as a measure of the gradient. Indeed
\begin{equation}
\frac{R_t-R_b}{R_{H,1}}=1-\frac{n_1}{n_2}=\frac{26.75}{561.74}=0.0476,
\end{equation}
which returns $n_2/n_1=1.05$ without knowledge of the mobility.

The field dependence separates the parts as well. With the bar held fixed, $\Delta$ is 8.92, 17.83 and $26.75\ \Omega$ at 3, 6 and 9 T. The top resistance rises through 248.2, 252.7 and $257.3\ \Omega$, and the bottom one falls through 239.2, 234.9 and $230.5\ \Omega$. Either edge alone would suggest a nearly linear magnetoresistance, although $\rho_0$ is independent of field here.

\section{Strong crowding: when the mean also misleads}

For $u\gg1$, equation \eqref{edges} gives $R_t\to\Delta$ and $R_b\to\Delta e^{-u}$. Almost all the current runs along the top edge. The bottom edge has almost no voltage drop, and the top edge carries the whole change of Hall voltage. The mean tends to $\Delta/2$, which no longer contains the mobility.

An intermediate case already shows the trouble. Keep the probes, width, mobility, field and $n_1$, but shorten $L$ to $600\ \mu\mathrm m$, so that $u=1.5$ and $n_2/n_1=1.95$. The formulas give $R_t=351.8\ \Omega$ and $R_b=78.5\ \Omega$, in the ratio 4.48. The full bar agrees within $0.06\ \Omega$. The mean is $215.2\ \Omega$, whereas $R_0=\Delta/u=273.3/1.5=182.2\ \Omega$. Averaging now overestimates the zero-field resistance by 18\,\%. For this exponential profile with constant mobility, the mean is a good substitute for $R_0$ when $u^2/12\ll1$; otherwise equation \eqref{mean} or a zero-field measurement is needed.

\section{Other profiles: a correction to the local Hall resistance}

For a general slow profile, let $\kappa(x)=\rho_H'/\rho_0$, with $|\kappa|W\ll1$ and little change over one width. The first term of equation \eqref{stream} is then of higher order, leaving $\partial_y^2\psi+\kappa\,\partial_y\psi=0$. To first order in $\kappa$, the solution with the required edge values is
\begin{equation}
\psi=\frac IW\left[y-\frac\kappa2\left(y^2-\frac{W^2}{4}\right)\right].
\end{equation}
If $\kappa$ changes with $x$, some current must cross the bar:
\begin{align}
j_y&=-\partial_x\psi=\frac{I\kappa'}{2W}\left(y^2-\frac{W^2}{4}\right),\\
\int_{-W/2}^{W/2}j_y\,dy&=\frac{I\kappa'}{2W}\left(\frac{W^3}{12}-\frac{W^3}{4}\right)
=-\frac{I\kappa'W^2}{12}.
\end{align}
Equation \eqref{hall} then gives
\begin{equation}
R_H(x)\simeq\frac{B}{n(x)e}+\frac{\rho_0\kappa'W^2}{12}. \label{correction}
\end{equation}
For $n=n_1(1+gx)$ and constant mobility, $\kappa=-\mu Bg/(1+gx)$, so $\kappa'=\mu Bg^2$ at $x=0$. The correction there is $(gW)^2/12$ times $B/(n_1e)$. With $g=1\ \mathrm{mm^{-1}}$ and $B=2$ T it is $124.8\times0.01/12=0.104\ \Omega$, and the full bar agrees to about 1\,\%. Identity \eqref{identity} is untouched, because it concerns measured Hall resistances. What becomes approximate is reading each of them as $B/(ne)$.

A varying mobility acts mainly on the common part. Let the mobility rise in proportion to density in the main example, with its value at $x_1$ held fixed. The edges become 251.5 and $224.7\ \Omega$. Their mean falls by 2.4\,\%, while their difference stays at $26.75\ \Omega$.

\section{Beside a real device}

The density and mobility are round values, roughly typical of the electron sheet in an AlGaN/GaN transistor structure at 77 K. The gradient is deliberately strong: 5\,\% within 0.4 mm is far steeper than a few per cent spread over centimetres of a wafer. For a small density change $\Delta$ is nearly proportional to it, so a change of 0.05\,\% between the probes would give only about $0.3\ \Omega$. Real probes are also not perfectly opposite. An offset of $1\ \mu\mathrm m$ along the bar adds about $\rho_0\times0.01=0.6\ \Omega$ to a Hall reading, enough to hide so weak a gradient at a single field direction, but only about 2\,\% of the example's $\Delta$. Identity \eqref{identity} still holds for the offset probes; the density inferred from it is what suffers. Taking half the difference between the Hall readings at $+B$ and $-B$ removes nearly all of this offset in the example; for the exponential profile what remains is the Hall resistance midway between the two offset probes.

Rough sizes can be given for some of the remaining idealizations. If 5\,\% of the carriers had half the mobility, the Hall resistance would shift by 0.06\,\% at 9 T, but by 1.2\,\% in a weak field. The longitudinal resistance at 9 T would then exceed its zero-field value by about 2.3\,\%, an error that averaging the edges does not remove. A spread of scattering times proportional to energy would change the weak-field Hall resistance by 1\,\%. At 9 T it would change the Hall resistance by only 0.01\,\% but raise the longitudinal resistance by 1\,\%, ten times the crowding term of the example. A gate 20 nm away, with relative permittivity 9 and a current of $1\ \mu\mathrm A$, would let the Hall voltage alter the density by 0.014\,\%. Thermal smearing bounds the relative quantum oscillations of the resistance at about $2\times10^{-9}$, since $kT=6.6$ meV and the Landau spacing $\hbar\omega_c=5.2$ meV give $2\pi^2kT/\hbar\omega_c\approx25$ in the exponent of the thermal damping. Smearing removes only the oscillating part. Landau quantization also raises the longitudinal resistance smoothly, by roughly $2e^{-2\pi/\omega_c\tau_q}$ with $\tau_q$ the quantum lifetime. This is about 0.2\,\% if $\tau_q$ is a tenth of the transport time and about 6\,\% if it is a fifth, and averaging the edges does not remove it. For the mobility of a real sample the zero-field resistance is therefore the safer input. Cooling weakens the thermal suppression, and oscillations then add a further departure from the Drude forms of $\rho_0$ and $\rho_H$. The regrouping of four steady potentials does not depend on them. The numerical output below lists most of the values used here.

\section*{Calculated quantities}
\begin{verbatim}
INPUTS (rough AlGaN/GaN regime)
density n1, n2: 1.000e+13, 1.050e+13 cm^-2
mobility: 10000 cm2/Vs; mu*B: 9.00
width, probe spacing: 100, 400 um
field: 9.0 T; current: 1.0 uA; T: 77 K
effective mass: 0.20 electron masses
MAIN EXAMPLE
gradient length L: 8.198 mm; a*W: 0.10978
current density ratio top/bottom: 1.1160
sheet resistance at x1: 62.415 ohm
Hall resistance B/(ne) at x1, x2: 561.736, 534.986 ohm
Hall difference: 26.749 ohm
R_top, R_bottom formula: 257.287, 230.538 ohm
R_top, R_bottom full bar: 257.287, 230.537 ohm
Hall x1, x2 full bar: 561.736, 534.986 ohm
edge mean at 9 T: 243.912 ohm; at 0 T: 243.668 ohm
edge voltages: 257.29, 230.54 uV
loop mismatch, uniform current: -26.749 ohm
loop mismatch, crowded current: 2.8e-14 ohm
FIELD SCAN: B (T), R_top, R_bottom, difference (ohm)
  3.0  248.153  239.237  8.916
  6.0  252.693  234.860  17.833
CONTROLS
reversed field R_top, R_bottom: 230.537, 257.287 ohm
edge difference at B=0: 3.4e-13 ohm
mobility rise over spacing: 10.5 %
edge difference, mobility gradient: 4.0e-06 ohm
edge difference, n varies across: 3.1e-05 ohm
STEEP GRADIENT
L: 600 um; a*W: 1.500
density ratio n2/n1: 1.9477
R_top, R_bottom formula: 351.84, 78.51 ohm
R_top, R_bottom full bar: 351.79, 78.46 ohm
Hall difference: 273.33 ohm; edge ratio: 4.482
LINEAR PROFILE, LOCAL HALL CORRECTION
field: 2.0 T; gradient: 100 % per mm
B/(ne) at x1: 124.830 ohm
excess full bar, formula: 0.1042, 0.1040 ohm
NEGLECTED EFFECTS
Fermi energy at x1: 119.7 meV; kT: 6.64 meV
Fermi energy difference x2-x1: 5.98 meV
Landau spacing: 5.21 meV
filling factor: 46.0
oscillation bound, relative: 2.4e-09
weak-field Hall factor (tau ~ energy): 1.0098
5 % carriers at half mobility, Hall: 0.056 %
mobility ~ density, edges: 251.491, 224.742 ohm
1 um probe misalignment: 0.624 ohm
self-gating, gate at 20 nm: 0.0140 % of density
1 T/min sweep, bar area: 0.667 mohm
1 T/min sweep, 1 cm2 wire loop: 1.667 ohm
Hall field: 5.6e-08 MV/cm
\end{verbatim}
